# Hyperfine splitting of hydrogen: contact field, nuclear size and relativity, part 2

The problem is the hyperfine splitting of the 1s state of an electron (charge $-e$) bound to a nucleus of charge number $Z$ and moment $\mathbf m=g_N\mu_N\mathbf I$. SI units are used, with spins $\mathbf S,\mathbf I$ in units of $\hbar$ and $\mathbf n=\mathbf r/r$. Any steady current inside a ball gives $\int\mathbf B\,dV=\frac{2\mu_0}{3}\mathbf m$ (the ball integral). For magnetisation $\mathbf m\,\rho_M(r)$, with $\rho_M$ spherical and of unit norm, $\mathbf A=\frac{\mu_0}{4\pi}\frac{F}{r^3}\,\mathbf m\times\mathbf r$, where $F(r)$ is the enclosed fraction of the moment and $F'=4\pi r^2\rho_M$. In an s state

$$H_{\rm hf}=\frac{2\mu_0}{3}\,g_e\mu_B\,g_N\mu_N\;\mathbf S\cdot\mathbf I\int\rho_M|\psi|^2d^3r .\tag{3}$$

The point value $\Delta E_{\rm point}$ has $|\psi_0(0)|^2=Z^3/(\pi a^3)$ for the integral, with $a=a_0m_e/m_r$ and $m_r$ the reduced mass. For hydrogen $a=5.29465409\times10^{-11}$ m, $m_e/m_p=5.44617021\times10^{-4}$ and $\nu=\Delta E_{\rm point}/h=1420.49$ MHz. The claim that this is right to 0.1 percent must rest on the size of the omitted terms.

For a nucleus of size $R\ll a/Z$, the charge density $\rho_E$ is spherical, of unit norm and mean square radius $r_E^2$. With length in $a/Z$ and energy in $\hbar^2Z^2/(m_ra^2)$, $\nabla^2\psi=2(v-\varepsilon)\psi$, where $v=-\phi_E$ and $\phi_E=\int\rho_E(s)/|\mathbf r-\mathbf s|\,d^3s$. The point solution is $\psi_0=e^{-r}/\sqrt\pi$, $\varepsilon_0=-\frac12$. The function $U(r)=\int\rho_E(s)\,|\mathbf r-\mathbf s|\,d^3s$ obeys $\nabla^2U=2\phi_E$ and equals $r+r_E^2/(3r)$ outside the charge. The angular average of $|\mathbf r-\mathbf s|$ is $r_>+r_<^2/(3r_>)$, with $r_>,r_<$ the larger and smaller of $r,s$.

Put $\psi=\psi_0(1+\eta)$, $\delta v=1/r-\phi_E$, $\delta\varepsilon=\varepsilon-\varepsilon_0$. Dropping a factor $1+\eta$ on the right,

$$\big(r^2e^{-2r}\eta'\big)'=2r^2e^{-2r}(\delta v-\delta\varepsilon).\tag{5}$$

This gives $\delta\varepsilon=\frac23r_E^2$ and, for $r$ of order $R$,

$$\eta_{\rm in}=r-U(r)+c ,\qquad\psi=\psi_0(0)\,[1-U(r)+c]+O(R^2).$$

The open question is why the constant $c$ is smaller than order $R$, so that it does not compete with $U$.

**A.** It is fixed by the outer solution and the normalisation. Outside the charge $\delta v=0$. Integrate (5) from $r$ to infinity, using $\int_r^\infty s^2e^{-2s}ds=e^{-2r}(\frac12r^2+\frac12r+\frac14)$:

$$\eta'=\delta\varepsilon\Big(1+\frac1r+\frac1{2r^2}\Big),\qquad\eta_{\rm out}=\delta\varepsilon\Big(r+\ln r-\frac1{2r}\Big)+c_1 .$$

Normalisation requires $\int\psi_0^2\eta\,d^3r=0$ at this order. The average of $r+\ln r-1/2r$ over $\psi_0^2$ is a finite pure number, and the nuclear volume contributes only $O(R\cdot R^3)$, so $c_1=O(r_E^2)$. Compare the two forms at a radius equal to a fixed multiple of $r_E$ just outside the charge. There $\eta_{\rm in}=-r_E^2/(3r)+c$, and $\eta_{\rm out}=-r_E^2/(3r)+\frac23r_E^2\ln r+O(R^2)$. The $1/r$ terms agree, and

$$c=\tfrac23\,r_E^2\ln r_E+O(R^2).$$

The factor $\eta$ dropped from the right of (5) is $O(R)$, so it changes the inner solution by $O(R^2)$ and the logarithm by $O(R^3\ln R)$. Squaring $\psi$, inserting it in (3) and restoring units,

$$\frac{\Delta E}{\Delta E_{\rm point}}=1-\frac{2Zr_Z}{a}+\frac43\Big(\frac{Zr_E}{a}\Big)^2\ln\frac{Zr_E}{a}+O\Big(\frac{Z^2R^2}{a^2}\Big),\tag{6}$$

$$r_Z=\int\rho_M U\,d^3r=\iint\rho_E(s)\,\rho_M(r)\,|\mathbf r-\mathbf s|\,d^3r\,d^3s .$$

The linear term is the Zemach correction and $r_Z$ is the Zemach radius. The length in it is $a$, the Bohr radius of the reduced mass; the form $-2Zr_Z/a_0$ is its limit for an infinitely heavy nucleus. The meaning is that each element of charge imposes its own cusp $-Z|\mathbf r-\mathbf s|/a$, and each element of magnetisation samples the sum. For a point charge $r_Z=\langle r\rangle_M$, the mean radius of the magnetisation; for a point moment $r_Z=\langle r\rangle_E$. The correction is always negative if both densities are positive.

**Q.** I would like to see (6) against a solution that does not expand in $R$, with two different densities.

**A.** Take $\rho_E\propto e^{-\Lambda r}$ with rms radius $r_E$ and a Gaussian $\rho_M$ with rms radius $1.5\,r_E$, as round model choices. Double radial quadrature with the kernel $r_>+r_<^2/3r_>$ gives $r_Z=1.652028\,r_E$, while $\langle r\rangle_M=1.381977\,r_E$. The radial Schrödinger equation for $Z=1$ was integrated outward in $\ln r$ with an eighth-order Runge–Kutta method, the energy being adjusted by root finding until $\psi$ vanished at $r=15a$. The shift is $\pi a^3\int\rho_M|\psi|^2d^3r-1$. The wall at $r=L=15$ (in units of $a$) has a small effect of its own. Integrating (5) with $\delta v=0$ from the origin gives $\eta\approx-\delta\varepsilon\,e^{2r}/(4r^2)$ at large $r$. Setting $\eta=-1$ at the wall fixes $\delta\varepsilon\approx4L^2e^{-2L}$, and the norm falls by $\int8r^2e^{-2r}|\eta|\,dr\approx2L\,\delta\varepsilon$. The computed shifts are therefore too high by about $8L^3e^{-2L}\approx2.5\times10^{-9}$, and digits at that level are not significant.

| $r_E/a$ | shift | $-2r_Z/a$ | quotient |
|---|---|---|---|
| $8\times10^{-3}$ | $-2.647301\times10^{-2}$ | $-2.643245\times10^{-2}$ | 1.00153 |
| $2\times10^{-3}$ | $-6.618665\times10^{-3}$ | $-6.608113\times10^{-3}$ | 1.00160 |
| $5\times10^{-4}$ | $-1.653161\times10^{-3}$ | $-1.652028\times10^{-3}$ | 1.00069 |

The slope follows $r_Z$ and not $\langle r\rangle_M$, so the spread of the charge cannot be ignored. The quotient does not fall steadily: it is slightly larger in the second row than in the first. Equation (6) allows this. With $x=r_E/a$ and $r_Z=kr_E$, it gives quotient $-1=-x[\frac43\ln x+c_2]/(2k)$, where $c_2$ is the constant of the $O(R^2)$ term. This function rises from zero, has a maximum at $\ln x=-1-\frac34c_2$ and then falls. I have not derived $c_2$; the table indicates that the maximum lies within its range for this model. The constant can be eliminated: form (shift $+2r_Z/a)/x^2$ for the last two rows, subtract, and divide by $\ln4$. The result is about 1.37 (the wall affects the third decimal), a few percent above $\frac43$. I attribute the excess to the terms of order $x^3\ln x$, as a conjecture, since I have not computed them.

**Q.** Nuclei are described by form factors. Can $r_Z$ be had from them, and what is it for the proton?

**A.** Let $G(q)=\int\rho(r)\,\frac{\sin qr}{qr}\,d^3r$ be the Fourier transform of a spherical density. The distribution $\rho_c$ of the difference vector $\mathbf r-\mathbf s$ is a convolution with transform $G_EG_M$, and $r_Z=\int\rho_c\,r\,d^3r$. Write $1-\sin t/t=\int_0^1(1-\cos tu)\,du$. An integration by parts and the Dirichlet integral give $\int_0^\infty(1-\cos ut)\,t^{-2}dt=u\int_0^\infty\sin(ut)\,t^{-1}dt=\pi u/2$, and the integral over $u$ gives $\pi/4$. With $t=qr$,

$$\int_0^\infty\Big(1-\frac{\sin qr}{qr}\Big)\frac{dq}{q^2}=\frac{\pi r}{4}\quad\Rightarrow\quad r_Z=\frac4\pi\int_0^\infty\frac{1-G_E(q)G_M(q)}{q^2}\,dq ,$$

by averaging both sides over $\rho_c$.

As a model proton take both densities equal to $\Lambda^3e^{-\Lambda r}/8\pi$. The shape and the equality of the radii are assumptions. Then $r_E^2=\frac12\Lambda^3\cdot4!/\Lambda^5=12/\Lambda^2$. From $\int_0^\infty re^{-\Lambda r}\sin qr\,dr=\mathrm{Im}\,(\Lambda-iq)^{-2}=2\Lambda q/(\Lambda^2+q^2)^2$ follows $G=w^2$ with $w=1/(1+t^2)$, $t=q/\Lambda$. Since $1-w=t^2w$, we have $(1-w^4)/t^2=w+w^2+w^3+w^4$. The substitution $t=\tan\theta$ gives $\int_0^\infty w^kdt=\int_0^{\pi/2}\cos^{2k-2}\theta\,d\theta$, and the recurrence $J_n=\frac{n-1}{n}J_{n-2}$ for $J_n=\int_0^{\pi/2}\cos^n\theta\,d\theta$ yields $\frac\pi2(1+\frac12+\frac38+\frac5{16})=\frac\pi2\cdot\frac{35}{16}$. So $r_Z=35/(8\Lambda)=1.262954\,r_E$.

With the CODATA charge radius 0.84075 fm, $\Lambda=\sqrt{12}/0.84075=4.12025$ fm⁻¹ and $r_Z=35/(8\times4.12025)=1.0618$ fm. Then

$$-\frac{2r_Z}{a}=-\frac{2\times1.0618\times10^{-15}}{5.29465\times10^{-11}}=-4.011\times10^{-5},$$

against $-4.013\times10^{-5}$ with $a_0$ in place of $a$. The frequency shift is $-4.011\times10^{-5}\times1420.49$ MHz $=-57$ kHz. The number depends on the assumed shape: two Gaussians with the same rms radius $r_E$ have a Gaussian $\rho_c$, for which $r_Z=4r_E/\sqrt{3\pi}=1.303\,r_E$, and they give $-4.14\times10^{-5}$. For the real proton only the leading figure, about $-4\times10^{-5}$, should be carried over. Further digits serve only to compare methods within the model: the numerical Schrödinger solution described above and the formula both give $-4.011\times10^{-5}$. The next digit is not comparable, since the logarithmic term of (6) and the effect of the wall are each a few times $10^{-9}$ and of opposite sign.

**Q.** Here is my strongest doubt. Inside the proton the Coulomb energy must exceed the electron's rest energy. How can a Schrödinger wave function be trusted there?

**A.** The premise is true. In the model $\phi_E(0)=\int4\pi s\rho_E\,ds=\Lambda/2$, so $|V(0)|=\alpha\hbar c\Lambda/2=2.97$ MeV, against $m_ec^2=0.511$ MeV. The answer needs the Dirac equation. I treat the nucleus as a static source and the particle as having mass $m$ and Bohr radius $a=\hbar/(\alpha mc)$; recoil is outside this argument.

With upper and lower spinors $\varphi,\chi$ and energy $E$ counted from $mc^2$, the equations are $(E-V)\varphi=c\,\boldsymbol\sigma\cdot\mathbf p\,\chi$ and $(E+2mc^2-V)\chi=c\,\boldsymbol\sigma\cdot\mathbf p\,\varphi$. For 1s try $\varphi=g(r)\xi$ and $\chi=-i(\boldsymbol\sigma\cdot\mathbf n)f(r)\xi$, with $\xi$ a constant unit spinor and $g,f$ real. Then $\boldsymbol\sigma\cdot\mathbf p\,\varphi=-i\hbar g'(\boldsymbol\sigma\cdot\mathbf n)\xi$. From $\sigma_i\sigma_j=\delta_{ij}+i\epsilon_{ijk}\sigma_k$ and $\nabla\times(\mathbf nf)=0$ we get $\boldsymbol\sigma\cdot\mathbf p\,\chi=-\hbar\,\nabla\cdot(\mathbf nf)\,\xi=-\hbar(f'+2f/r)\xi$. Hence

$$\hbar c\,g'=(E+2mc^2-V)f,\qquad\hbar c\,(f'+2f/r)=-(E-V)g .$$

The magnetic perturbation for charge $-e$ is $ec\,\boldsymbol\alpha\cdot\mathbf A$, with density $ec[\varphi^\dagger\boldsymbol\sigma\cdot\mathbf A\chi+\chi^\dagger\boldsymbol\sigma\cdot\mathbf A\varphi]=-i\,ec\,gf\,\xi^\dagger[\boldsymbol\sigma\cdot\mathbf A,\boldsymbol\sigma\cdot\mathbf n]\xi=2ec\,gf\,\langle\boldsymbol\sigma\rangle\cdot(\mathbf A\times\mathbf n)$. Now $\mathbf A\times\mathbf n=\frac{\mu_0}{4\pi}\frac{F}{r^2}[\mathbf n(\mathbf n\cdot\mathbf m)-\mathbf m]$, whose bracket averages to $-\frac23\mathbf m$. Integrating with $4\pi r^2dr$,

$$\langle H'\rangle=-\tfrac43\,ec\,\mu_0\,\langle\boldsymbol\sigma\rangle\cdot\mathbf m\int_0^\infty gfF\,dr .$$

If $f=\hbar g'/2mc$, then $\int gg'F\,dr=-\frac12\int g^2F'dr$, and the result is $\frac{2\mu_0}{3}\mu_B\langle\boldsymbol\sigma\rangle\cdot\mathbf m\int\rho_Mg^2d^3r$, which is (3) with $g_e=2$, sign included.

In the units used before, with $\lambda=Z\alpha$, one has $mc^2=1/\lambda^2$ and $\hbar c=1/\lambda$. Setting $P=2f/\lambda$,

$$g'=\Big[1+\tfrac12\lambda^2(\varepsilon-v)\Big]P,\qquad P'+\frac{2P}{r}=-2(\varepsilon-v)g .\tag{7}$$

For $\lambda=0$ this is the Schrödinger equation with $P=g'$. The splitting relative to the Schrödinger point value is $\mathcal R=-2\int gPF\,dr/(4N)$ with $N=\int(g^2+\frac14\lambda^2P^2)r^2dr$; for $g=e^{-r}$, $P=-e^{-r}$, $F=1$, $\lambda=0$ the numerator is 1 and $N=\frac14$.

The second equation contains no $\lambda$. Near the nucleus, with $g$ nearly constant, it gives $r^2P=-2g\int_0^r\phi_Es^2ds=-g\,r^2U'$, so $P=-gU'$, which is bounded since $|U'|\le1$ for $\rho_E\ge0$. The relativistic term in the first equation is then at most of size $\lambda^2g/(2r)$. It exceeds the other term wherever $|V|>2mc^2$, in the model proton out to about 1.4 fm, but it acts over a length $R$ where it is of order $\lambda^2/R$, so it changes $g$ by a fraction of order $\lambda^2$ there and by $\lambda^2\ln r$ further out. With $g$ constant to that accuracy, the change of the numerator from the point case ($U'=1$, $F=1$) is

$$2g^2\int_0^\infty(U'F-1)\,dr=2g^2\Big\{[UF-r]_0^\infty-\int UF'dr\Big\}=-2g^2r_Z ,$$

because $UF-r$ vanishes at both ends. This is the Zemach term again, with relative corrections of order $\lambda^2\ln R$ besides those of order $R\ln R$ already present in (6).

**Q.** And the relativistic correction for a point nucleus?

**A.** Try $g=r^{\gamma-1}e^{-r}$ and $P=-2g/(1+\gamma)$ in (7) with $v=-1/r$. The $1/r$ terms of the first equation require $\gamma-1=-\lambda^2/(1+\gamma)$, so $\gamma=\sqrt{1-\lambda^2}$. Its constant terms require $1+\frac12\lambda^2\varepsilon=\frac12(1+\gamma)$, so $\varepsilon=-1/(1+\gamma)$. The second equation reads $-\frac2{1+\gamma}[\frac{\gamma+1}r-1]=-2(\varepsilon+\frac1r)$, which then holds. The numerator is $\frac4{1+\gamma}\Gamma(2\gamma-1)/2^{2\gamma-1}$. Since $1+\lambda^2/(1+\gamma)^2=2/(1+\gamma)$, the norm is $N=\frac2{1+\gamma}\Gamma(2\gamma+1)/2^{2\gamma+1}$. With $\Gamma(2\gamma+1)=2\gamma(2\gamma-1)\Gamma(2\gamma-1)$,

$$\mathcal R_{\rm point}=\frac1{\gamma(2\gamma-1)}=1+\tfrac32(Z\alpha)^2+\dots ,$$

the Breit factor. For hydrogen, $\alpha=7.29735\times10^{-3}$ and $\mathcal R_{\rm point}-1=7.99\times10^{-5}$.

Solving (7) by the same shooting method for the model proton, with the same $r_E/a$ as before, gives $\mathcal R/\mathcal R_{\rm point}-1=-4.0133\times10^{-5}$, the last digit being uncertain by two or three units because of the wall. Its magnitude exceeds that of $-2r_Z/a=-4.0109\times10^{-5}$ by $4.0133/4.0109-1\approx6\times10^{-4}$. The point solution explains the size. There $gP\propto r^{2\gamma-2}\approx1+\alpha^2\ln(1/r)$, so the $g^2$ multiplying $r_Z$ is raised at the nucleus by $\alpha^2\ln(a/r_E)$, which is $5.33\times10^{-5}$ times a logarithm near eleven; the constant beside the logarithm is not derived. The value happens to lie next to $-2r_Z/a_0=-4.0131\times10^{-5}$. That is an accident: one difference comes from $\alpha^2\ln(a/r_E)$ and the other from $m_e/m_p$, and the two are of similar size in hydrogen.

**Q.** What, then, is established about the 0.1 percent, and where does all this stop being true?

**A.** Relative to 1420.49 MHz, the Breit term is $+8.0\times10^{-5}$ and the Zemach term $-4.0\times10^{-5}$ in the model. Two further classes are not computed here. Radiative corrections beyond the free-electron anomaly, which depend on the binding, scale as $\alpha(Z\alpha)$, or $5.3\times10^{-5}$. Recoil beyond the reduced mass, the terms of second order in the nuclear moment and the excitation of the proton by the electron are of relative scale $Z\alpha\,m_e/m_p=4.0\times10^{-6}$, possibly times a logarithm of the mass ratio. These two numbers are scales and not values. The 0.1 percent statement holds provided their coefficients are of order unity, which I assume and have not shown; the radiative coefficient would have to be near twenty to spoil it. For the same reason $\nu(1-2r_Z/a)=1420.43$ MHz cannot be claimed as a better prediction than 1420.49 MHz: terms of equal or greater size are missing from it.

The expansion (6) needs $ZR/a\ll1$. Since $a\propto1/m_r$, a heavier orbiting particle such as a muon enlarges every term, and the remainder, of relative order $(Zr_E/a)\ln(Zr_E/a)$ against the Zemach term, is no longer as small as in hydrogen; the table shows that this ratio need not rise steadily with $r_E/a$. The linear law also needs $Z\alpha\ll1$: the integrand $gP\propto r^{2\gamma-2}$ modified over a range $R$ gives a correction scaling as $(ZR/a)^{2\gamma-1}$, which departs from linear in heavy ions, and the point-nucleus integral diverges altogether for $\gamma\le\frac12$. Finally, the formula for $r_Z$ assumed static spherical densities and a magnetisation everywhere parallel to $\mathbf m$. For a nucleus without these properties the point-limit coefficient $2\mu_0/3$ stands, by the ball integral, but the finite-size term has to be recomputed from the actual current.
